# Correcting superlattice band offsets for electron and hole confinement, part 2

The problem is to recover the true band offset $V$ of a superlattice from its miniband onsets. A period $L=a+b$ contains a well of width $a$ and a barrier of width $b$, with masses $m_w$ and $m_b$ along $z$; $m_0$ is the free-electron mass. Energies are measured from the well's bulk edge, upwards for electrons and downwards for holes. In a type-I lineup the same layer is the well for both carriers. Onsets lie at in-plane wavevector $k_\parallel=0$. The model is

$$-\frac{\hbar^2}{2}\frac{d}{dz}\left[\frac1{m(z)}\frac{d\psi}{dz}\right]+V\theta_B(z)\psi=E\psi, \tag{1}$$

where $\theta_B$ is one in the barrier and zero in the well.

Miniband 1 begins at Bloch wavevector $K=0$ with $E_1=e$, the well onset. Miniband 2 begins at $K=\pi/L$ with $E_2=V+d$, the barrier onset. With $k=\sqrt{2m_wE}/\hbar$, $\kappa=\sqrt{2m_b(V-E)}/\hbar$ and $q=\sqrt{2m_b(E-V)}/\hbar$, they solve respectively

$$\frac{k}{m_w}\tan\frac{ka}{2}
=\frac{\kappa}{m_b}\tanh\frac{\kappa b}{2}, \tag{2}$$

$$\frac{k}{m_w}\cot\frac{ka}{2}
=\frac{q}{m_b}\tan\frac{qb}{2}. \tag{3}$$

Equation (3) describes the zone-edge level odd about the well centre; the other is even. Below $V$ its right side becomes $-(\kappa/m_b)\tanh(\kappa b/2)$.

Level $n$ has barrier probability $P_{Bn}$, and $dE_n/dV=P_{Bn}$. A miniband is assigned to the barrier if its bottom state has $P_B>b/L$. The assignment is proved for $m_b\ge m_w$ and $V<V_{\max}=\pi^2\hbar^2/(2m_wa^2)$, where also $0<d<\pi^2\hbar^2/(2m_bb^2)$. The apparent offset is $D=E_2-E_1$, so

$$V=D+e(V)-d(V), \tag{6}$$

solved by iteration from $V=D$. A reading error $\delta D$ gives

$$\delta V=\frac{\delta D}{P_{B2}-P_{B1}}. \tag{8}$$

At $V\to0$ with equal masses $m$, the reading is falsely $D=\pi^2\hbar^2/(2mL^2)$.

The assignment failed in a reversed case: $a=2$ nm, $b=4$ nm, $V=5$ meV, $m_w=0.20m_0$, $m_b=0.10m_0$.

### A short-period selenide superlattice

I take rough typical parameters in the regime of ZnSe wells between ZnMgSSe barriers. The layers are 2 nm and 4 nm wide, which gives $b/L=0.667$. The conduction offset is 200 meV, with electron masses $0.16m_0$ in the well and $0.20m_0$ in the barrier. The valence offset is 100 meV, with heavy-hole masses $0.60m_0$ and $0.70m_0$.

For electrons $V_{\max}=587.5$ meV, and the upper bound on $d$ is 117.5 meV. These two energies make the matching conditions easy to evaluate:

$$\frac{ka}{2}=\frac\pi2\sqrt{\frac{E}{V_{\max}}},\qquad
\frac{qb}{2}=\frac\pi2\sqrt{\frac{E-V}{117.5\ {\rm meV}}}.$$

At the barrier onset, $E_2=247.79$ meV, they give 1.020 and 1.002. Hence $k=1.020$ nm$^{-1}$ and $q=0.501$ nm$^{-1}$. With masses in units of $m_0$, the sides of (3) are

$$\frac{1.020}{0.16}\cot(1.020)\simeq3.92,\qquad
\frac{0.501}{0.20}\tan(1.002)\simeq3.92,$$

both in nm$^{-1}$. The well onset is 103.07 meV. The apparent conduction offset and its correction are

$$D_c=247.79-103.07=144.72\ {\rm meV},$$

$$e_c-d_c=103.07-47.79=55.28\ {\rm meV}.$$

Adding them returns 200.00 meV. This was also tested as an inversion. The onsets were obtained by diagonalizing (1) on 600 cells per period, and the offset was then recovered from their difference with (2) and (3). The result was 200.00 meV.

The uncorrected reading is 28 % below the true offset. Adding only the well correction, evaluated at the true offset, would give $144.72+103.07=247.79$ meV, which is 24 % too high. It simply returns the barrier onset in place of the barrier edge. In practice the true offset is unknown, and solving $V=D+e(V)$ self-consistently overshoots further, because $e$ grows with $V$.

For heavy holes $V_{\max}=156.7$ meV, so the 100 meV offset is again inside the permitted range. The onsets are 41.91 and 108.68 meV:

$$D_v=108.68-41.91=66.77\ {\rm meV},$$

$$e_v-d_v=41.91-8.68=33.23\ {\rm meV}.$$

The corrected offset is 100.00 meV, recovered from diagonalized onsets in the same way. The uncorrected value is 33 % low.

The first iteration gives 173.6 meV for electrons and 87.4 meV for holes. Six and four steps respectively bring the values within 1 meV of the solution. The corrections must be evaluated self-consistently here, because the shifts depend appreciably on the offset being sought.

### Why both carriers matter

For one band offset, the correction of that carrier suffices. The full lineup needs both. Let $\Delta E_g$ be the difference between the bulk gaps. In a type-I lineup it is the sum of the conduction and valence offsets, so

$$\Delta E_g=D_c+D_v+(e_c-d_c)+(e_v-d_v). \tag{9}$$

The example has bulk gaps of 2.70 and 3.00 eV, a difference of 300 meV. The uncorrected readings add to 211.5 meV. Correcting electrons alone gives 266.8 meV, and correcting holes alone gives 244.7 meV. With both corrections the sum is 300.0 meV.

This sum is a useful check when the bulk gaps come from the same electronic-structure method and the same strain state as the superlattice. It does not prove each offset separately, since opposite errors could cancel.

The ratio of readings can mislead as well. Here the apparent conduction share is $144.72/211.49=0.684$, close to the true share of $200/300=0.667$, although both offsets are badly underestimated.

There is another route to the conduction offset: correct the valence reading and subtract it from the bulk gap difference. That route needs the hole correction alone. If the gap difference is instead taken from the layer onsets as $D_c+D_v$, subtracting the corrected valence offset gives 111.5 meV, short by the sum of both corrections, 88.5 meV. Correcting that gap difference with (9) makes the hole term cancel and leaves $D_c+e_c-d_c$, the direct route. The well-layer gap in the superlattice is

$$2.700+0.103+0.042=2.845\ {\rm eV},$$

which is not the bulk gap of 2.700 eV.

### Return to the zero-offset case

The initial warning can now be given a size. Keep the layer widths and the unequal masses of the example, but let $V\to0$. The false conduction reading is 59.4 meV, and the false valence reading is 16.3 meV.

The equal-mass formula provides a check. At fixed wavefunction, increasing a mass lowers the kinetic energy, so by the variational principle the true value must lie between the results for $m_w$ everywhere and $m_b$ everywhere. For electrons these are

$$587.5\left(\frac{2}{6}\right)^2=65.3\ {\rm meV},\qquad
117.5\left(\frac{4}{6}\right)^2=52.2\ {\rm meV}.$$

The value 59.4 meV lies between them.

The cancellation $D=V$ occurs at 91.7 meV for electrons and 25.0 meV for heavy holes. Below those offsets the uncorrected reading is too high; above them it is too low. These crossings belong to the chosen widths and masses. They are not general thresholds for selenides.

### If the barrier edge is known separately

An electronic-structure calculation can place the bulk barrier edge by aligning a local potential in the barrier with that of a bulk calculation. If the well onset is still read from the superlattice, the apparent offset is $V-e$, and $d$ does not enter:

$$V=(V-e)_{\rm read}+e(V).$$

The slope of this reading is $1-P_{B1}$. It exceeds $P_{B2}-P_{B1}$ because $P_{B2}<1$. The error amplification is therefore smaller.

For electrons $P_{B1}=0.375$ and $P_{B2}=0.928$. The amplification is $1/(1-0.375)=1.60$ with a known barrier edge, against $1/(0.928-0.375)=1.81$ with two onsets. For holes the corresponding factors are 1.31 and 1.54. This comparison concerns equal errors in the readings. The potential alignment carries an error of its own.

The bottom of miniband 1 must also be sampled. Its widths are 16.0 meV for electrons and 1.7 meV for heavy holes. Reading the well onset at $K=\pi/L$ instead of $K=0$ would raise it by these amounts.

### Sensitivity to the masses

Suppose both masses used in the inversion are 10 % too small, with the readings held fixed. The recovered conduction offset falls by 7.6 meV, but the valence offset falls by just 0.5 meV. The lighter particle is not the whole reason.

The average kinetic energy of level $n$ is

$$T_n=E_n-VP_{Bn}.$$

Reducing both masses by a factor 0.9 multiplies the kinetic operator by $1/0.9$. To first order the calculated reading rises by $0.111(T_2-T_1)$. The inferred offset must fall by this amount times the factor in (8).

For electrons,

$$T_1=103.1-200(0.3748)=28.1\ {\rm meV},$$

$$T_2=247.8-200(0.9281)=62.2\ {\rm meV}.$$

The estimated fall is $(1/9)\times34.1\times1.807\simeq6.8$ meV, close to the full result. For holes the kinetic energies are 18.2 and 20.2 meV, and their near equality makes the error small. The calculation also shows that most of the electron's well shift $e$ is potential energy acquired by leakage into the barrier.

### Set beside the real materials

The well gap of 2.70 eV is a rough room-temperature value for ZnSe. The barrier gap of ZnMgSSe depends on composition, and the division of the offset chosen here is a round model choice. A 2 nm well is thin for a light-emitting device, but suits a short supercell. Real layers do not have perfectly known widths. If the actual well is one rough monolayer, 0.28 nm, wider while the period is fixed, interpreting its onsets with the nominal widths raises the recovered conduction offset by 9.8 meV and the valence offset by 1.5 meV.

Nonparabolicity has a comparable effect on the conduction result. A simple two-band estimate replaces the masses by $m_w(1+E/E_{g,w})$ and $m_b[1+(E-V)/E_{g,b}]$, where $E_{g,w}$ and $E_{g,b}$ are the bulk gaps. Interpreting the resulting onsets with constant masses gives an offset 8.0 meV too low. The well onset hardly moves, from 103.1 to 103.3 meV, because the well mass increases while the barrier mass decreases below the barrier edge. At the second onset both masses increase, which lowers that level.

For light holes I use rough masses of $0.15m_0$ and $0.17m_0$ with the same 100 meV offset. Their onsets are 60.0 and 160.5 meV, compared with 41.9 and 108.7 meV for heavy holes. Heavy holes therefore supply the first onset in each assigned layer, but without strain the first light-hole miniband, from 60.0 to 98.2 meV, lies between them. The two channels should be resolved before the onsets are assigned. Mixing between them away from $k_\parallel=0$ is outside this model. It can be strong where a light-hole level lies close to a heavy-hole one, so the hole onsets should be read at $k_\parallel=0$ and not from a density of states summed over the layer plane.

Strain can separate the channels further. For a rough in-plane strain magnitude of 0.003, a shear deformation potential of magnitude 1.2 eV and $C_{12}/C_{11}=0.6$, the bulk splitting is

$$2(1.2)(0.003)[1+2(0.6)]=0.0158\ {\rm eV}.$$

This is about half the hole correction, so the bulk reference must have the strain of the layer. If a compressed well pushes its light-hole edge deeper by this amount while the barrier stays unsplit, the first light-hole miniband spans 67.2 to 108.7 meV, and its top meets the heavy-hole barrier onset. Thermal energy at 300 K is 25.9 meV, also comparable with the corrections. A thermally broadened measured edge cannot be treated as a sharp miniband bottom without a line-shape model.

The recovered $V$ is the offset of the electronic-structure method that supplied the onsets. The confinement correction does not remove that method's errors in band edges. Masses and bulk gaps should come from the same method. At a width of about seven monolayers the effective-mass description is itself approximate, and its atomic-scale error has not been sized here.

### When the assignment has to be checked again

Widen the well to 4 nm while keeping the electron masses, the 4 nm barrier and the 200 meV offset. Since $V_{\max}$ varies as $1/a^2$, it drops to 146.9 meV. The offset now exceeds the limit.

At $E=V$ we have $ka>\pi$, so the left side of (3) is already negative. The odd level must lie below the barrier edge, where its wave is evanescent in the barrier. Diagonalization gives $d=-20.0$ meV. The second miniband now begins below the barrier edge, so its bottom cannot be taken as an onset above that edge. The proof that its bottom state is denser in the barrier no longer applies either, because it used $ka<\pi$ and a real $q$.

Thicker wells reduce $e$, but they can bring in this new problem. In this model a reading can be inverted with (6) when the recovered offset satisfies $V<V_{\max}$, the masses satisfy $m_b\ge m_w$, and the state probabilities confirm the layer assignment. Outside these conditions the proof given here no longer guarantees the layer assignment or a unique inversion. That does not by itself make an inversion impossible: the definition of $D$ still gives (6). In the 4 nm example $d$ is negative, and (3) must be used in its evanescent form. In the reversed case with $m_b<m_w$, however, the second onset at small offset is the even level, which (3) does not describe; for the cell used above the two zone-edge levels cross between 40 and 60 meV, and the odd level is the second onset beyond that. There $D$ at first falls as $V$ rises and later grows again, so one reading can belong to two offsets. The parity and layer weight of the miniband bottoms should be checked before an offset is extracted. The numerical output lists the values for both carriers and for the failure cases.

## Numbers as computed

```
well width 2.0 nm, barrier width 4.0 nm, b/L = 0.6667
bulk gaps: well 2.70 eV, barrier 3.00 eV
[electron] true offset 200 meV, mw 0.16, mb 0.20 m0
  validity limit Vmax 587.5 meV
  well onset e 103.07 meV, barrier onset 247.79 meV
  barrier shift d 47.79 meV, bound 117.5 meV
  miniband 1 width 16.02 meV
  barrier weights PB1 0.3748, PB2 0.9281
  apparent offset D 144.72 meV, e-d 55.28 meV
  offset recovered from D 200.00 meV
  first iterate 173.64 meV; 6 steps to 1 meV
  error amplification, two onsets 1.807
  well-only reading V-e 96.93 meV, amplification 1.599
  false reading at zero offset 59.40 meV
  reading equals truth at V = 91.65 meV
  offset change, masses 10% too small -7.59 meV
  offset error, well 0.28 nm wider +9.76 meV
[heavy hole] true offset 100 meV, mw 0.60, mb 0.70 m0
  validity limit Vmax 156.7 meV
  well onset e 41.91 meV, barrier onset 108.68 meV
  barrier shift d 8.68 meV, bound 33.6 meV
  miniband 1 width 1.67 meV
  barrier weights PB1 0.2372, PB2 0.8852
  apparent offset D 66.77 meV, e-d 33.23 meV
  offset recovered from D 100.00 meV
  first iterate 87.41 meV; 4 steps to 1 meV
  error amplification, two onsets 1.543
  well-only reading V-e 58.09 meV, amplification 1.311
  false reading at zero offset 16.33 meV
  reading equals truth at V = 25.00 meV
  offset change, masses 10% too small -0.45 meV
  offset error, well 0.28 nm wider +1.49 meV
bulk gap difference 300.0 meV
sum of readings: uncorrected 211.5 meV
  electrons only corrected 266.8 meV
  holes only corrected 244.7 meV
  both corrected 300.0 meV
well-layer gap in superlattice 2.8450 eV
4 nm well: Vmax 146.9 meV, electron d -19.97 meV
reversed case V 5 meV, mw 0.20, mb 0.10: edge weights 0.908, 0.339
nonparabolic electron: e 103.29 meV, offset error -7.95 meV
light hole mw 0.15, mb 0.17 m0: onsets 59.98 and 160.52 meV
rough strain 0.003, shear potential 1.2 eV, C12/C11 0.6
  heavy-light strain splitting 15.8 meV
thermal energy at 300 K 25.9 meV
```
